**Hard-axis pulse reversal of an in-plane macrospin**

The program tests the pulse length T = 2K(m) / [γ √(B_p μ0M) (1+b²)^(1/4)] that turns an in-plane magnetization from +x to −x, without damping or in-plane anisotropy. Here B_p is the pulse field along y, μ0M the magnetization in tesla, b = B_p/μ0M, γ the gyromagnetic ratio, and K the complete elliptic integral with parameter m = ½[1 − b/√(1+b²)]. It asserts that this formula agrees with direct integration of the vector equation of motion for five values of b from 0.01 to 100, and that the weak-pulse limit, its first correction and the Larmor limit hold. Further assertions cover the return after a double pulse, the circling after a half pulse, the anisotropy threshold, the capture window, the weak-damping estimate, the thermal spreads and the demagnetizing factor of an oblate spheroid. For μ0M = 1 T and B_p = 10 mT the output gives T = 0.2101 ns, against 1.784 ns for a Larmor half turn in the pulse field alone. With a damping constant of 0.01 the swing stops 16.5° short of −x. When an anisotropy field of 2 mT is added, the same pulse length still ends in the reversed state. The macrospin assumption itself is not tested.

## Numerical verification

```python
"""Reversal of an in-plane film by a field pulse along its in-plane hard axis.

Result under test: a macrospin starting along +x, with demagnetizing field
-mu0M*m_z along z and a pulse field Bp along y, first reaches -x after
    T = 2 K(m) / (gamma sqrt(Bp mu0M) (1+b^2)^(1/4)),
    b = Bp/mu0M,  m = (1 - b/sqrt(1+b^2))/2,
without damping and in-plane anisotropy (K: complete elliptic integral).
Symbols: gamma gyromagnetic ratio (positive), tau = gamma*mu0M*t reduced time,
k = Bk/mu0M reduced in-plane anisotropy field (easy axis x), alpha damping.
The formula is compared with direct integration of the vector equation.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq
from scipy.special import ellipe, ellipk

START = (1.0, 0.0, 0.0)


def integrate(m_start, tau_end, b=0.0, k=0.0, alpha=0.0, rise=0.0,
              event=None, dense=False):
    """Integrate the Landau-Lifshitz-Gilbert equation in reduced time."""
    def rate(tau, m):
        x, y, z = m
        pulse = b * min(tau / rise, 1.0) if rise > 0 else b
        fx, fy, fz = k * x, pulse, -z
        cx, cy, cz = y * fz - z * fy, z * fx - x * fz, x * fy - y * fx
        dx, dy, dz = y * cz - z * cy, z * cx - x * cz, x * cy - y * cx
        norm = 1 + alpha**2
        return [-(cx + alpha * dx) / norm, -(cy + alpha * dy) / norm,
                -(cz + alpha * dz) / norm]
    return solve_ivp(rate, (0, tau_end), m_start, method="DOP853",
                     rtol=1e-10, atol=1e-12, events=event, dense_output=dense)


def back_in_plane(tau, m):
    return m[2]


back_in_plane.terminal = True
back_in_plane.direction = 1


def swing(b, m_start=START, **options):
    """Time and direction at which m_z first returns to zero from below."""
    run = integrate(m_start, 20 / np.sqrt(b), b, event=back_in_plane, **options)
    assert len(run.t_events[0]) == 1
    return run.t_events[0][0], run.y_events[0][0]


def reversal_formula(b):
    root = np.sqrt(1 + b * b)
    return 2 * ellipk((1 - b / root) / 2) / np.sqrt(b * root)


# Inputs of the example (rough values for a soft nickel-iron film element)
mu0M, Bp = 1.0, 0.010                 # tesla
Bk, alpha = 0.002, 0.01               # tesla, dimensionless
rise_time = 50e-12                    # second
diameter, thickness = 200e-9, 5e-9    # metre
temperature, stiffness = 300.0, 1e-11  # kelvin, joule per metre
gamma = const.physical_constants["electron gyromag. ratio"][0]
b, k = Bp / mu0M, Bk / mu0M
unit_ps = 1e12 / (gamma * mu0M)       # one unit of tau in ps

# Closed formula against direct integration, from weak to strong pulses
for ratio in (0.01, 0.1, 1.0, 10.0, 100.0):
    tau_numeric, m_turn = swing(ratio)
    assert abs(tau_numeric / reversal_formula(ratio) - 1) < 1e-6
    assert np.allclose(m_turn, [-1, 0, 0], atol=1e-6)
assert abs(swing(100.0)[0] * 100 / np.pi - 1) < 1e-4   # Larmor half turn

# Thin-film limit and its first correction
# phi = s^2 removes the endpoint singularity; the two halves are equal
limit_number = 2 * quad(lambda s: 2 * s / np.sqrt(2 * np.sin(s * s))
                        if s > 0 else np.sqrt(2), 0, np.sqrt(np.pi / 2))[0]
assert abs(limit_number - 2 * ellipk(0.5)) < 1e-8
slope = ellipe(0.5) / ellipk(0.5) - 0.5
tau_ideal, _ = swing(b)
deviation = tau_ideal * np.sqrt(b) / limit_number - 1
assert abs(deviation / (-slope * b) - 1) < 0.05
tau_pulse = reversal_formula(b)

# Peak tilt, return after a double pulse, coasting after a half pulse
u_max = np.sqrt(2 * b * (np.sqrt(1 + b * b) - b))
half = integrate(START, tau_pulse / 2, b).y[:, -1]
assert np.allclose(half, [0, np.sqrt(1 - u_max**2), -u_max], atol=1e-6)
assert np.allclose(integrate(START, 2 * tau_pulse, b).y[:, -1], START, atol=1e-5)
coast_turn = 2 * np.pi / u_max
quarter = integrate(half, coast_turn / 4).y[:, -1]
three_quarters = integrate(half, 3 * coast_turn / 4).y[:, -1]
assert quarter[0] < -0.98 and three_quarters[0] > 0.98
after_full = integrate(integrate(START, tau_pulse, b).y[:, -1], 500.0).y
assert np.max(after_full[0]) < -0.999

# In-plane anisotropy: duration, threshold and capture window
tau_aniso, _ = swing(b, k=k)
tau_aniso_quad = 2 * quad(
    lambda s: 2 * s / np.sqrt(2 * b * np.sin(s * s) - k * np.sin(s * s)**2)
    if s > 0 else 2 / np.sqrt(2 * b), 0, np.sqrt(np.pi / 2))[0]
assert abs(tau_aniso / tau_aniso_quad - 1) < 0.01      # corrections of order b
below = integrate(START, 3000.0, 0.48 * k, k).y[0]
above = integrate(START, 3000.0, 0.52 * k, k).y[0]
assert np.min(below) > 0 and np.min(above) < -0.9
path = integrate(START, 1.5 * tau_aniso, b, k, dense=True).sol


def excess(tau):
    x, _, z = path(tau)
    return z * z - k * x * x


early = brentq(excess, 0.6 * tau_aniso, tau_aniso)
late = brentq(excess, tau_aniso, 1.4 * tau_aniso)
window_half = (late - early) / 2
window_formula = np.sqrt(k) / b
assert abs(window_half / window_formula - 1) < 0.05
for sign in (-1, 1):
    inside = integrate(path(tau_aniso + sign * 0.9 * window_half), 2000.0, k=k)
    outside = integrate(path(tau_aniso + sign * 1.1 * window_half), 2000.0, k=k)
    assert np.max(inside.y[0]) < 0 and np.max(outside.y[0]) > 0

# Damping: the swing stops short of -x
loss_number = quad(lambda phi: np.sqrt(np.sin(phi)), 0, np.pi)[0]
weak = 1e-4
_, m_weak = swing(b, alpha=weak)
assert abs(m_weak[1] / (weak * np.sqrt(2 / b) * loss_number) - 1) < 0.03
shortfall_formula = alpha * np.sqrt(2 / b) * loss_number
tau_damped, m_damped = swing(b, alpha=alpha)
missing_angle = np.degrees(np.arctan2(m_damped[1], -m_damped[0]))

# Ideal pulse length applied with damping and anisotropy, then 10 ns of rest
m_end = integrate(START, tau_pulse, b, k, alpha).y[:, -1]
m_final = integrate(m_end, 1e4 / unit_ps, k=k, alpha=alpha).y[:, -1]
assert m_final[0] < -0.99

# Finite rise time
tau_rise, m_rise = swing(b, rise=rise_time * 1e12 / unit_ps)

# Thermal spread of the starting direction
moment = mu0M / const.mu_0 * np.pi * diameter**2 / 4 * thickness
thermal = const.k * temperature
barrier = moment * Bk / 2
phi_rms = np.sqrt(thermal / (moment * Bk))
mz_rms = np.sqrt(thermal / (moment * mu0M))


def spread(weight, limit):
    top = quad(lambda q: q * q * weight(q), -limit, limit, points=[0], limit=200)[0]
    return np.sqrt(top / quad(weight, -limit, limit, points=[0], limit=200)[0])


phi_exact = spread(lambda p: np.exp(-barrier * np.sin(p)**2 / thermal), np.pi / 2)
mz_exact = spread(lambda z: np.exp(-moment * mu0M * z * z / (2 * thermal)), 0.1)
assert abs(phi_exact / phi_rms - 1) < 0.03             # anharmonic correction
assert abs(mz_exact / mz_rms - 1) < 1e-4
tau_plus, _ = swing(b, (np.cos(phi_rms), np.sin(phi_rms), 0.0))
tau_minus, _ = swing(b, (np.cos(phi_rms), -np.sin(phi_rms), 0.0))

# Finite width: oblate spheroid of the same aspect ratio
aspect = diameter / thickness
Nz = aspect**2 * quad(lambda v: v * v / (1 + (aspect**2 - 1) * v * v), 0, 1)[0]
ecc = np.sqrt(1 - 1 / aspect**2)
Nz_closed = (1 - np.sqrt(1 - ecc**2) / ecc * np.arcsin(ecc)) / ecc**2
assert abs(Nz - Nz_closed) < 1e-8
stiff = Nz - (1 - Nz) / 2
tau_finite = reversal_formula(b / stiff) / stiff
exchange_length = np.sqrt(2 * stiffness * const.mu_0) / mu0M

# Main result evaluated independently in atomic units
au_field = const.physical_constants["atomic unit of mag. flux density"][0]
au_time = const.physical_constants["atomic unit of time"][0]
g_half = abs(const.physical_constants["electron g factor"][0]) / 2
T_au = reversal_formula(b) / (g_half * mu0M / au_field)
assert abs(T_au * au_time * 1e12 / (tau_ideal * unit_ps) - 1) < 1e-6
assert 0.15 < tau_ideal * unit_ps / 1000 < 0.25        # "about 0.2 ns"

print(f"mu0 M = {mu0M:.1f} T")
print(f"pulse field = {Bp*1e3:.1f} mT")
print(f"field ratio b = {b:.3f}")
print(f"gyromagnetic ratio = {gamma:.4e} rad/(s T)")
print(f"gamma in atomic units = {g_half:.5f}")
print(f"thin-film number 2K(1/2) = {limit_number:.4f}")
print(f"first-correction coefficient = {slope:.4f}")
print(f"thin-film estimate of T = {limit_number/np.sqrt(b)*unit_ps/1e3:.4f} ns")
print(f"T, closed formula = {tau_pulse*unit_ps/1e3:.4f} ns")
print(f"T, direct integration = {tau_ideal*unit_ps/1e3:.4f} ns")
print(f"T in atomic units = {T_au:.4e} a.u.")
print(f"Larmor half turn, pulse alone = {np.pi/b*unit_ps/1e3:.3f} ns")
print(f"Larmor half turn / T = {np.pi/b/tau_pulse:.2f}")
print(f"peak out-of-plane component = {u_max:.4f}")
print(f"peak tilt = {np.degrees(np.arcsin(u_max)):.2f} deg")
print(f"peak demagnetizing field = {u_max*mu0M*1e3:.1f} mT")
print(f"coasting turn after half pulse = {coast_turn*unit_ps/1e3:.3f} ns")
print(f"anisotropy field (rough) = {Bk*1e3:.1f} mT")
print(f"threshold pulse field, no damping = {Bk/2*1e3:.1f} mT")
print(f"T with anisotropy = {tau_aniso*unit_ps/1e3:.4f} ns")
print(f"capture window opens = {early*unit_ps:.1f} ps")
print(f"capture window closes = {late*unit_ps:.1f} ps")
print(f"window half-width, integrated = {window_half*unit_ps:.1f} ps")
print(f"window half-width, formula = {window_formula*unit_ps:.1f} ps")
print(f"damping alpha (rough) = {alpha:.3f}")
print(f"damping integral = {loss_number:.4f}")
print(f"m_y at stop, weak-damping formula = {shortfall_formula:.3f}")
print(f"m_y at stop, integrated = {m_damped[1]:.3f}")
print(f"angle short of reversal = {missing_angle:.1f} deg")
print(f"stopping time with damping = {tau_damped*unit_ps/1e3:.4f} ns")
print(f"final m_x, damping + anisotropy = {m_final[0]:.4f}")
print(f"pulse rise time = {rise_time*1e12:.0f} ps")
print(f"stopping time with rise = {tau_rise*unit_ps/1e3:.4f} ns")
print(f"m_y at stop with rise = {m_rise[1]:.4f}")
print(f"disc diameter = {diameter*1e9:.0f} nm")
print(f"disc thickness = {thickness*1e9:.0f} nm")
print(f"temperature = {temperature:.0f} K")
print(f"thermal energy = {thermal/const.e:.4f} eV")
print(f"anisotropy barrier = {barrier/const.e:.3f} eV")
print(f"barrier / thermal energy = {barrier/thermal:.1f}")
print(f"rms in-plane starting angle = {np.degrees(phi_rms):.2f} deg")
print(f"T, start tilted toward pulse = {tau_plus*unit_ps/1e3:.4f} ns")
print(f"T, start tilted away = {tau_minus*unit_ps/1e3:.4f} ns")
print(f"rms starting m_z = {mz_rms:.5f}")
print(f"timing equivalent of that m_z = {mz_rms/b*unit_ps:.1f} ps")
print(f"normal demagnetizing factor, spheroid = {Nz:.4f}")
print(f"normal minus in-plane factor, spheroid = {stiff:.4f}")
print(f"T with finite width, spheroid = {tau_finite*unit_ps/1e3:.4f} ns")
print(f"exchange stiffness (rough) = {stiffness*1e12:.0f} pJ/m")
print(f"exchange length = {exchange_length*1e9:.2f} nm")
print(f"diameter / exchange length = {diameter/exchange_length:.0f}")
print("all tests passed")
```

Printed output:

```
mu0 M = 1.0 T
pulse field = 10.0 mT
field ratio b = 0.010
gyromagnetic ratio = 1.7609e+11 rad/(s T)
gamma in atomic units = 1.00116
thin-film number 2K(1/2) = 3.7081
first-correction coefficient = 0.2285
thin-film estimate of T = 0.2106 ns
T, closed formula = 0.2101 ns
T, direct integration = 0.2101 ns
T in atomic units = 8.6860e+06 a.u.
Larmor half turn, pulse alone = 1.784 ns
Larmor half turn / T = 8.49
peak out-of-plane component = 0.1407
peak tilt = 8.09 deg
peak demagnetizing field = 140.7 mT
coasting turn after half pulse = 0.254 ns
anisotropy field (rough) = 2.0 mT
threshold pulse field, no damping = 1.0 mT
T with anisotropy = 0.2150 ns
capture window opens = 189.6 ps
capture window closes = 240.5 ps
window half-width, integrated = 25.4 ps
window half-width, formula = 25.4 ps
damping alpha (rough) = 0.010
damping integral = 2.3963
m_y at stop, weak-damping formula = 0.339
m_y at stop, integrated = 0.285
angle short of reversal = 16.5 deg
stopping time with damping = 0.2047 ns
final m_x, damping + anisotropy = -1.0000
pulse rise time = 50 ps
stopping time with rise = 0.2336 ns
m_y at stop with rise = 0.0322
disc diameter = 200 nm
disc thickness = 5 nm
temperature = 300 K
thermal energy = 0.0259 eV
anisotropy barrier = 0.780 eV
barrier / thermal energy = 30.2
rms in-plane starting angle = 7.37 deg
T, start tilted toward pulse = 0.2043 ns
T, start tilted away = 0.2168 ns
rms starting m_z = 0.00576
timing equivalent of that m_z = 3.3 ps
normal demagnetizing factor, spheroid = 0.9619
normal minus in-plane factor, spheroid = 0.9429
T with finite width, spheroid = 0.2163 ns
exchange stiffness (rough) = 10 pJ/m
exchange length = 5.01 nm
diameter / exchange length = 40
all tests passed
```
